# The Zeldovich factor of a spherical crystalline nucleus: verification in Python

```python
# Result under test: the Zeldovich factor of a spherical nucleus is
#   Z = sqrt(G_star / (3 pi kT)) / n_star
# G_star: barrier height (eV); n_star: critical number of formula units;
# kT: thermal energy (eV). Cluster energy = -n*drive + gamma*area, with
# drive in eV per formula unit, gamma in eV/nm^2, lengths in nm.
# Z is the steady nucleation flux divided by the attachment flux that
# critical clusters would have at their equilibrium population.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

volume = 0.034       # nm^3 per formula unit
gamma = 1.5          # eV/nm^2
drive = 0.15         # eV per formula unit
temperature = 800.0  # K
thickness = 10.0     # nm
kT = const.k * temperature / const.e


def radius(n):
    return (3 * n * volume / (4 * np.pi)) ** (1 / 3)


def sphere_energy(n, mu=drive):
    return -n * mu + gamma * 4 * np.pi * radius(n) ** 2


def closed_forms(mu):
    n_star = 32 * np.pi * gamma**3 * volume**2 / (3 * mu**3)
    g_star = n_star * mu / 2
    return n_star, g_star


def zeldovich(n_star, g_star):
    return np.sqrt(g_star / (3 * np.pi * kT)) / n_star


def numerical_barrier(energy):
    """Locate the maximum and get Z from a finite-difference curvature."""
    top = minimize_scalar(lambda n: -energy(n), bounds=(2, 400),
                          method="bounded", options={"xatol": 1e-8})
    n_top, step = top.x, 0.01 * top.x
    curvature = (energy(n_top + step) - 2 * energy(n_top)
                 + energy(n_top - step)) / step**2
    return n_top, energy(n_top), curvature, np.sqrt(-curvature / (2 * np.pi * kT))


def steady_chain(mu):
    """Solve the discrete cluster balance; site density and rate unit are 1."""
    n_star, g_star = closed_forms(mu)
    last = int(4 * n_star)               # absorbing size
    sizes = np.arange(1, last + 1)
    energy = sphere_energy(sizes, mu)
    attach = sizes ** (2 / 3)
    detach = np.zeros(last)
    detach[1:] = attach[:-1] * np.exp(np.diff(energy) / kT)
    count = last - 2                     # unknown sizes 2 ... last-1
    bands = np.zeros((3, count))
    bands[0, 1:] = detach[2:last - 1]
    bands[1] = -(attach[1:last - 1] + detach[1:last - 1])
    bands[2, :-1] = attach[1:last - 2]
    source = np.zeros(count)
    source[0] = -attach[0] * np.exp(-energy[0] / kT)
    population = solve_banded((1, 1), bands, source)
    flux = attach[last - 2] * population[-1]
    z_chain = flux / (n_star ** (2 / 3) * np.exp(-g_star / kT))
    nearest = int(round(n_star))
    occupancy = population[nearest - 2] * np.exp(energy[nearest - 1] / kT)
    return z_chain, occupancy


# Critical size, barrier, curvature and Z from the energy itself
n_star, g_star = closed_forms(drive)
r_star = 2 * gamma * volume / drive
z_formula = zeldovich(n_star, g_star)
n_num, g_num, curv_num, z_num = numerical_barrier(sphere_energy)
curv_formula = -2 * g_star / (3 * n_star**2)
assert abs(n_num / n_star - 1) < 1e-5
assert abs(radius(n_num) / r_star - 1) < 1e-5
assert abs(g_num / g_star - 1) < 1e-10
assert abs(curv_num / curv_formula - 1) < 2e-4   # finite-difference error
assert abs(z_num / z_formula - 1) < 1e-4
z_inputs = drive**2 / (8 * np.pi * volume * gamma**1.5 * np.sqrt(kT))
assert abs(z_inputs / z_num - 1) < 1e-4

# Expansion coefficients of the scaled energy about the critical size
series = mp.taylor(lambda u: sphere_energy(n_star * (1 + u)) / g_star, 0, 3)
for found, expected in zip(series, (1, 0, -1 / 3, 4 / 27)):
    assert abs(found - expected) < 1e-6

# Discrete steady state, including the first correction in kT/G_star
for mu in (drive, 0.10):
    n_c, g_c = closed_forms(mu)
    ratio = steady_chain(mu)[0] / zeldovich(n_c, g_c)
    scaled = g_c / kT
    # remaining error is of second order in kT/G_star
    assert abs(ratio - (1 - 5 / (36 * scaled))) < 0.3 / scaled**2
z_chain, occupancy = steady_chain(drive)
assert abs(occupancy - 0.5) < 0.05       # skewness and integer size

# Width of the region within kT of the top
def below_top(n):
    return sphere_energy(n) - g_star + kT


left = brentq(below_top, 2, n_star)
right = brentq(below_top, n_star, 4 * n_star)
width_formula = 2 / (np.sqrt(np.pi) * z_formula)
assert abs((right - left) / width_formula - 1) < 0.03  # higher-order terms

# Neglected effect 1: spherical cap on an electrode
angle = 80.0
cosine = np.cos(np.radians(angle))
cap_volume = quad(lambda z: np.pi * (1 - z**2), cosine, 1)[0]


def cap_energy(n):
    r = (n * volume / cap_volume) ** (1 / 3)
    free_area = 2 * np.pi * r**2 * (1 - cosine)
    base_area = np.pi * r**2 * (1 - cosine**2)
    return -n * drive + gamma * (free_area - cosine * base_area)


n_cap, g_cap, _, z_cap = numerical_barrier(cap_energy)
factor = (2 + cosine) * (1 - cosine) ** 2 / 4
assert abs(n_cap / n_star / factor - 1) < 1e-5
assert abs(g_cap / g_star / factor - 1) < 1e-8
assert abs(z_cap / zeldovich(n_cap, g_cap) - 1) < 1e-4
assert abs(z_cap / z_formula * np.sqrt(factor) - 1) < 1e-4

# Neglected effect 2: unrelaxed misfit strain of a sphere in its matrix
bulk, shear, misfit = 150.0, 70.0, 0.02   # GPa, GPa, linear strain
matrix_term = quad(lambda r: shear * ((-2 / r**3) ** 2 + 2 / r**6)
                   * 4 * np.pi * r**2, 1, np.inf)[0] / (4 * np.pi / 3)
relaxed = minimize_scalar(lambda e: 4.5 * bulk * (misfit - e) ** 2
                          + matrix_term * e**2)
elastic = 18 * bulk * shear * misfit**2 / (3 * bulk + 4 * shear)
assert abs(relaxed.fun / elastic - 1) < 1e-6
strain_cost = elastic * 1e9 * 1e-27 / const.e * volume
n_strain, g_strain, _, z_strain = numerical_barrier(
    lambda n: sphere_energy(n) + n * strain_cost)
assert abs(z_strain / zeldovich(n_strain, g_strain) - 1) < 1e-4

# Neglected effect 3: interface energy that depends on curvature
delta = 0.05                              # nm


def curved_energy(n):
    r = radius(n)
    return -n * drive + gamma / (1 + 2 * delta / r) * 4 * np.pi * r**2


n_curved, g_curved, _, z_curved = numerical_barrier(curved_energy)
z_curved_formula = zeldovich(n_curved, g_curved)
assert z_curved > z_curved_formula * 1.01  # pure surface law is broken

# Sensitivity to a driving force smaller by one tenth
n_weak, g_weak, _, z_weak = numerical_barrier(
    lambda n: sphere_energy(n, 0.9 * drive))
assert abs(z_weak / z_num - 0.9**2) < 1e-4

print(f"formula-unit volume: {volume:.3f} nm^3")
print(f"interface energy: {gamma:.2f} eV/nm^2")
print(f"driving force: {drive:.3f} eV per formula unit")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"film thickness: {thickness:.1f} nm")
print(f"critical radius: {r_star:.3f} nm")
print(f"critical diameter / film thickness: {2*r_star/thickness:.3f}")
print(f"critical size n*: {n_star:.2f} formula units")
print(f"barrier G*: {g_star:.4f} eV")
print(f"barrier G*: {g_star*const.e:.3e} J")
print(f"barrier / kT: {g_star/kT:.2f}")
print(f"curvature G'' formula: {curv_formula:.4e} eV")
print(f"curvature G'' numerical: {curv_num:.4e} eV")
print(f"Z formula: {z_formula:.5f}")
print(f"Z from numerical curvature: {z_num:.5f}")
print(f"Z from discrete cluster equations: {z_chain:.5f}")
print(f"discrete Z / formula Z: {z_chain/z_formula:.5f}")
print(f"predicted ratio, first correction: {1-5*kT/(36*g_star):.5f}")
print(f"steady/equilibrium population at n={round(n_star)}: {occupancy:.3f}")
print(f"kT width, actual: {right-left:.2f} formula units")
print(f"kT width, quadratic: {width_formula:.2f} formula units")
print(f"kT region lower edge: {left:.2f} formula units")
print(f"kT region upper edge: {right:.2f} formula units")
print(f"Boltzmann factor at barrier: {np.exp(-g_star/kT):.3e}")
print(f"equilibrium critical nuclei (sphere-formula energy, not measured from a single unit): {np.exp(-g_star/kT)/volume*1e21:.3e} cm^-3")
print(f"10% weaker drive, barrier: {g_weak:.4f} eV")
print(f"10% weaker drive, Z ratio: {z_weak/z_num:.4f}")
print(f"10% weaker drive, Boltzmann ratio: {np.exp((g_star-g_weak)/kT):.3e}")
print(f"electrode contact angle: {angle:.0f} degrees")
print(f"electrode cap factor f: {factor:.4f}")
print(f"electrode n*: {n_cap:.2f} formula units")
print(f"electrode barrier: {g_cap:.4f} eV")
print(f"electrode Z: {z_cap:.5f}")
print(f"electrode Boltzmann gain per site: {np.exp((g_star-g_cap)/kT):.3e}")
print(f"bulk modulus: {bulk:.0f} GPa")
print(f"shear modulus: {shear:.0f} GPa")
print(f"linear misfit: {misfit:.3f}")
print(f"strain cost: {strain_cost:.4f} eV per formula unit")
print(f"strained n*: {n_strain:.2f} formula units")
print(f"strained barrier: {g_strain:.4f} eV")
print(f"strained Z: {z_strain:.5f}")
print(f"curvature length delta: {delta:.3f} nm")
print(f"curved-interface n*: {n_curved:.2f} formula units")
print(f"curved-interface barrier: {g_curved:.4f} eV")
print(f"curved-interface Z, true curvature: {z_curved:.5f}")
print(f"curved-interface Z, simple formula: {z_curved_formula:.5f}")
print("tests ok")
```

Output:

```
formula-unit volume: 0.034 nm^3
interface energy: 1.50 eV/nm^2
driving force: 0.150 eV per formula unit
temperature: 800 K
thermal energy kT: 0.06894 eV
film thickness: 10.0 nm
critical radius: 0.680 nm
critical diameter / film thickness: 0.136
critical size n*: 38.74 formula units
barrier G*: 2.9053 eV
barrier G*: 4.655e-19 J
barrier / kT: 42.14
curvature G'' formula: -1.2907e-03 eV
curvature G'' numerical: -1.2908e-03 eV
Z formula: 0.05459
Z from numerical curvature: 0.05459
Z from discrete cluster equations: 0.05440
discrete Z / formula Z: 0.99663
predicted ratio, first correction: 0.99670
steady/equilibrium population at n=39: 0.496
kT width, actual: 20.66 formula units
kT width, quadratic: 20.67 formula units
kT region lower edge: 29.02 formula units
kT region upper edge: 49.68 formula units
Boltzmann factor at barrier: 4.979e-19
equilibrium critical nuclei (sphere-formula energy, not measured from a single unit): 1.464e+04 cm^-3
10% weaker drive, barrier: 3.5868 eV
10% weaker drive, Z ratio: 0.8100
10% weaker drive, Boltzmann ratio: 5.090e-05
electrode contact angle: 80 degrees
electrode cap factor f: 0.3711
electrode n*: 14.37 formula units
electrode barrier: 1.0781 eV
electrode Z: 0.08961
electrode Boltzmann gain per site: 3.245e+11
bulk modulus: 150 GPa
shear modulus: 70 GPa
linear misfit: 0.020
strain cost: 0.0220 eV per formula unit
strained n*: 62.31 formula units
strained barrier: 3.9884 eV
strained Z: 0.03976
curvature length delta: 0.050 nm
curved-interface n*: 30.34 formula units
curved-interface barrier: 1.8358 eV
curved-interface Z, true curvature: 0.05910
curved-interface Z, simple formula: 0.05541
tests ok
```
